# The Phase Jump of a Cap above a Thin Buried Strained Layer

Suppose a thin strained layer is buried under a cap of the substrate material, and its presence is judged from the interference fringes beside the substrate Bragg peak. It is tempting to expect a thicker layer to give stronger fringes. In the example below, over the first fringe on the high-angle side of the peak, a buried layer of 8 cells makes the intensity swing by 8.1 times that of a perfect crystal, while a layer of 17 cells with the same composition makes it swing by 0.28. Anyone who reads the weak fringes as little or no layer is wrong by the whole layer. What the fringes measure is a phase, and a phase repeats after a full turn.

## Model and conventions

The film grows along \(z\), upward, on a semi-infinite (001) cubic substrate. One cell consists of an anion plane at its top and a cation plane at half its height. Its height is \(d\) in the substrate and the cap, and \(d_b=d(1+\varepsilon)\) in the buried layer. There are \(N\) layer cells and \(N_c\) cap cells. The thicknesses are \(t=Nd_b\) and \(T=N_cd\).

The layer is pseudomorphic: its in-plane lattice constant is stretched or compressed to that of the substrate. Let \(a_s\) and \(a_b\) be the relaxed lattice constants of substrate and layer. The in-plane strain is \(e_x=(a_s-a_b)/a_b\), and the elastic energy density is
\[
E=\tfrac12C_{11}(2e_x^2+e_z^2)+C_{12}(e_x^2+2e_xe_z).
\]
The film is free to relax along \(z\), so \(\partial E/\partial e_z=C_{11}e_z+2C_{12}e_x=0\), which gives \(e_z=-2(C_{12}/C_{11})e_x\). The vertical lattice constant is then
\[
a_b(1+e_z)=a_b+2\frac{C_{12}}{C_{11}}(a_b-a_s).
\]
Subtracting \(a_s\) and dividing by it,
\[
\varepsilon=\left(1+2\frac{C_{12}}{C_{11}}\right)\frac{a_b-a_s}{a_s}.
\]
This strain is measured against the substrate, not against the relaxed layer.

In the symmetric reflection of order \(m\), the scattering vector is \(Q=G+q\), with \(G=2\pi m/d\). Each plane scatters once, and a plane at height \(z\) contributes a phase factor \(e^{iQz}\). The cell amplitudes, referred to the anion plane, are
\[
F_s=f_a+f_ce^{-iQd/2},\qquad F_b=f_a+f_c'e^{-iQd_b/2},
\]
where \(f_a\), \(f_c\) and \(f_c'\) are the amplitudes of the anion, substrate cation and mean layer cation. Their ratio is \(\rho=F_b/F_s\).

The cap sits higher than it would above \(N\) unstrained cells by \(\Delta=N(d_b-d)=Nd\varepsilon\). At \(Q=G\) its amplitude therefore gains the factor \(e^{i\varphi}\), with
\[
\boxed{\varphi=G\Delta=2\pi mN\varepsilon.}
\]
A compressed vertical spacing gives a negative jump. What remains is to find how this jump shows in the intensity. Two routes lead there.

## First derivation: summing the three parts

Place the substrate anions at \(z=-jd\), \(j=0,1,2,\dots\). A small absorption makes deep cells fade and the sum converge; letting it tend to zero at fixed \(q\ne0\) gives
\[
A_s=F_s\sum_{j=0}^{\infty}e^{-ijQd}=\frac{F_s}{1-e^{-iqd}},
\]
because \(e^{-iGd}=1\). The layer anions lie at \(jd_b\), \(j=1,\dots,N\), and the cap anions at \(t+kd\), \(k=1,\dots,N_c\). The cap amplitude is
\[
A_c=F_se^{iQt}\sum_{k=1}^{N_c}e^{ikqd}
=F_se^{iQt}\,\frac{e^{iqT}-1}{1-e^{-iqd}}.
\]
The last form follows on multiplying the sum by \(1-e^{-iqd}\), which leaves its last term minus \(e^{0}\). Since \(t=Nd+\Delta\) and \(e^{iGNd}=1\), the prefactor is \(e^{iQt}=e^{i(\varphi+qt)}\).

Divide the total amplitude by \(A_s\) and call the result \(W\):
\[
W=1-e^{i(\varphi+qt)}+e^{i(\varphi+qt+qT)}
+(1-e^{-iqd})\,\rho\sum_{j=1}^{N}e^{ijQd_b}. \tag{1}
\]
For a crystal without a layer, \(\varepsilon=0\) and \(\rho=1\). The last term is then \(e^{iqNd}-1\), and \(W=e^{iq(Nd+T)}\), which has modulus one. Hence \(J=|W|^2\) is the intensity relative to a perfect crystal at the same \(q\).

Equation (1) was tested against explicit sums over atomic planes, for a cap of 100 cells, in orders 1 and 2, from half a fringe to three fringes on both sides of the peak. The largest difference was \(9\times10^{-6}\) of the largest \(J\).

**Thin layer.** Let \(|q|t\) and \(|\rho qNd|\) tend to zero while \(qT\) stays finite. The last term of (1) vanishes, since its modulus is at most \(|q|d\,|\rho|N\), and
\[
W\to(1-e^{i\varphi})+e^{i(\varphi+qT)}. \tag{2}
\]
The first part comes from the buried boundary, where the lattice phase slips; the second comes from the top surface. Write \(s=\sin(\varphi/2)\), so that \(1-e^{i\varphi}=-2is\,e^{i\varphi/2}\). The squared moduli of the two parts are \(4s^2\) and 1. The cross term is
\[
2\,\mathrm{Re}\!\left[-2is\,e^{i\varphi/2}e^{-i(\varphi+qT)}\right]
=-4s\sin\!\left(qT+\frac{\varphi}{2}\right),
\]
because \(\mathrm{Re}(ie^{-ix})=\sin x\). Therefore
\[
\boxed{J=1+4s^2-4s\sin\!\left(qT+\frac{\varphi}{2}\right).} \tag{3}
\]
As \(qT\) runs through a turn, \(J\) moves between \((1-2|s|)^2\) and \((1+2|s|)^2\). The swing is \(8|s|\). It is largest when \(\varphi\) is an odd multiple of \(\pi\), where \(J\) runs from 1 to 9, and it is zero when \(\varphi=2\pi n\). For a small jump it is \(4|\varphi|\), and in that regime a thicker layer does give stronger fringes.

**Whole turns.** With \(\varphi=2\pi n\), (1) gives
\[
W-e^{iq(t+T)}=(1-e^{iqt})+(1-e^{-iqd})\rho\sum_{j=1}^{N}e^{ijQd_b}.
\]
Use \(|1-e^{ix}|\le|x|\) on both brackets, and note that the sum has modulus at most \(N\). Then
\[
\boxed{\bigl|\sqrt J-1\bigr|\le|q|\,(t+|\rho|Nd).} \tag{4}
\]
The cap thickness does not appear. For a cap much thicker than the layer, the bound is small over the first fringes, where \(|q|\) is of order \(2\pi/T\). In this sense the layer is nearly invisible beside the peak.

The leading residue can also be found. At \(q=0\) the layer sum is \(\sum_je^{2\pi ijn/N}\), whose phasors close a polygon and add to zero unless \(n\) is a multiple of \(N\). Near \(q=0\) the sum is thus first order in \(q\), and so is its prefactor. The layer's own scattering enters at order \((qt)^2\), leaving
\[
W\simeq1-e^{iqt}+e^{iq(t+T)}. \tag{5}
\]
This has the form of (2), with \(qt\) in place of \(\varphi\). To this order the layer acts as a gap: it holds the cap at a distance and contributes nothing itself. To first order in \(qt\), \(J\simeq1-2qt\sin(qT)\). For a 17-cell layer tuned to exactly one turn, halving \(q\) from \(qt=0.02\) reduced the error of (5) by a factor 4.006, as a second-order error requires.

## Second derivation: a perfect crystal with a slip

Now regard the structure as one perfect crystal whose cells have been displaced. Number all cells by \(j\), from \(-\infty\) in the substrate to \(M=N+N_c\) at the surface. Cell \(j\) sits at \(jd+u_j\), where \(u_j=0\) for \(j\le0\) and \(u_j=\Delta\) for \(j\ge N\). Between these limits the displacement may follow any profile. Define
\[
x=e^{iqd},\qquad v_j=e^{iQu_j},
\]
and let \(\rho_j\) be the amplitude of cell \(j\) relative to a substrate cell, equal to one outside the layer. Since \(e^{iGjd}=1\), the amplitude relative to the substrate is
\[
W=(1-x^{-1})\sum_{j\le M}\rho_jx^jv_j,
\]
with the same vanishing absorption at large depth.

First set every \(\rho_j=1\). In the part multiplied by \(x^{-1}\), replace \(j\) by \(j+1\):
\[
(1-x^{-1})\sum_{j\le M}x^jv_j
=\sum_{j\le M}x^jv_j-\sum_{j\le M-1}x^jv_{j+1}.
\]
All terms with the same power of \(x\) combine, and one surface term is left over. The differences \(v_{j+1}-v_j\) vanish outside the layer. Restoring \(\rho_j\) gives
\[
W=x^Mv_M-\sum_{j=0}^{N-1}x^j(v_{j+1}-v_j)
+(1-x^{-1})\sum_{j=1}^{N}(\rho_j-1)x^jv_j. \tag{6}
\]
This is summation by parts. The uniform substrate and cap, however thick, have dropped out, leaving the surface and the cells where the displacement changes or the composition differs from that of the substrate.

If the layer is thin, so that \(|q|Nd\ll1\), then \(x^j\simeq1\) inside it. The middle sum telescopes to \(v_N-v_0\simeq e^{i\varphi}-1\), and the last term vanishes with \(q\). In the surface term \(x^M\simeq e^{iqT}\) and \(v_M\simeq e^{i\varphi}\). Hence
\[
W\to e^{i(\varphi+qT)}-(e^{i\varphi}-1),
\]
which is (2), and its square is (3). The phase is now
\[
\varphi=G\Delta=G\sum_{j=1}^{N}(u_j-u_{j-1})=Gd\sum_{j=1}^{N}\varepsilon_j, \tag{7}
\]
where \(\varepsilon_j\) is the strain of cell \(j\). Near the peak, the fringes of a thin layer depend on the summed strain and not on its distribution, and they fix that sum only up to whole turns of \(\varphi\).

For whole turns, apply the same summation to the layer alone:
\[
\sum_{j=0}^{N-1}x^j(v_{j+1}-v_j)=x^Nv_N-1-(1-x^{-1})\sum_{j=1}^{N}x^jv_j.
\]
Insert this in (6). The terms without \(\rho_j\) cancel, and
\[
W=x^Mv_M+1-x^Nv_N+(1-x^{-1})\sum_{j=1}^{N}\rho_jx^jv_j.
\]
When \(G\Delta=2\pi n\), \(x^Nv_N=e^{iq(Nd+\Delta)}=e^{iqt}\) and \(x^Mv_M=e^{iq(t+T)}\). The inequalities used before give (4) again, with \(|\rho|\) replaced by the largest \(|\rho_j|\). A graded layer can therefore also be nearly invisible. Its phasors need not close a polygon, however, so its own scattering can enter at first order in \(q\), and (5) need not hold.

## What each derivation assumes

Both derivations assume single scattering, a laterally uniform film, a cap in registry with the substrate in the plane, and a substrate much deeper than the fringes resolve. Both give the relative intensity at fixed \(q\ne0\); the kinematic intensity of the perfect crystal diverges at \(q=0\).

The first also assumes one spacing and one composition throughout the layer. In return it gives a closed form at any \(q\), including the region where the layer's own scattering is strong. The second needs no uniform layer and shows that the total displacement controls the fringes. It gives no closed form until a profile is chosen.

Equation (7) has a practical consequence. If zinc spreads out by diffusion within a coherent film, and strain is linear in composition, the summed strain and hence \(\varphi\) are unchanged. The fringe law then survives as long as the broadened region still satisfies \(|q|t\ll1\).

## A CdZnTe layer in CdTe

Take Cd\(_{0.8}\)Zn\(_{0.2}\)Te in CdTe, with rough lattice constants of 0.65 nm for CdTe and 0.61 nm for ZnTe and a rough \(C_{12}/C_{11}=0.70\). The misfit is \(0.20\times(-0.04/0.65)=-1.23\%\), and \(\varepsilon=2.4\times(-1.23\%)=-2.95\%\). Direct minimization of the elastic energy gives the same strain. With \(d=a_s/2=0.325\) nm, the 004 reflection has \(m=2\), and one turn needs \(1/(2\times0.02954)=16.9\) cells. The cap has 600 cells, or 195 nm. Atomic numbers stand in for the form factors.

| Reflection, \(N\) | \(\varphi/2\pi\) | \(J\) over first fringe, \(0<qT\le2\pi\) |
|---|---:|---:|
| 004, 8 | −0.473 | 1.01 to 9.09 |
| 004, 17 | −1.004 | 0.95 to 1.23 |
| 002, 17 | −0.502 | 1.00 to 9.63 |

The 8-cell layer is 2.5 nm thick. Its swing is 8.08, against 7.97 from \(8|s|\). The 17-cell layer is 5.4 nm thick, about twice as much, and on this side of the peak its swing is 29 times smaller. Its cap is displaced by −0.163 nm, half a cell, which is one full period of the 004 phase.

The small residue can be followed in detail. The jump misses a whole turn by \(-0.0043\times2\pi=-0.027\) rad, so the phase replacing \(\varphi\) in (3) is \(qt-0.027\), with \(qt=(5.362/195)\,qT\). Near \(qT=4.95\) this phase is 0.109 and \(J=1.22\). Near \(qT=2.25\) it is 0.035 and \(J=0.95\). These agree with the table to within 0.01. On the low-angle side \(qt\) is negative and adds to the \(-0.027\) instead of opposing it. Near \(qT=-4.8\) the phase is \(-0.159\) and (3) gives \(J=1.34\); near \(qT=-1.8\) it is \(-0.077\) and \(J=0.86\). The swing there is about 0.5, still far below that of the 8-cell layer.

The same 17 cells give strong relative fringes in 002, where \(m=1\) halves the jump. That reflection is itself weak in CdTe, because anion and cation nearly cancel: with atomic numbers as amplitudes, its squared structure factor is about 1/600 of that of 004. Seeing the fringes therefore takes a much more sensitive measurement. Invisibility belongs to a reflection. It extends to every order \(m\) when \(N\varepsilon\) itself is a nonzero integer, that is, when the cap is displaced by whole cells, and then still within the limits of (4). At the present composition that would need 34 cells, or 10.7 nm. Under the same cap the swing over the first fringe is then still 0.4 to 1.2 in orders 1 to 4, depending on order and side. It is also a thickness at which coherence is uncertain: the two estimates of the critical thickness given below lie on either side of it.

Far from the substrate peak the layer reappears. At \(Q=2\pi m/d_b\) its phasors align, and its term in (1) has modulus \(2|\sin(qd/2)|\,N|\rho|\). Here \(qd=-2\pi m\varepsilon/(1+\varepsilon)=0.38\), so the modulus is \(0.38\times17=6.5\) for \(|\rho|=1\). The calculated \(J\), averaged over one cap fringe, is 40. For a wavelength of 0.154 nm, this broad hump in \(J\) lies 3390 arcsec, or 0.94°, from the substrate peak, whereas the cap fringes are 92 arcsec apart. The measured intensity is \(J\) times a reference that falls steeply away from the peak, so it has no separate maximum there. Averaged over the cap fringes, it forms a broad shoulder, nearly level from about 1000 to 2000 arcsec and falling beyond. The layer shows well before the shoulder: averaged over the fringes, the intensity is already about 1.7 times that of the perfect crystal at 400 arcsec, some four fringes out, and about 6 times at 1000 arcsec. Near-invisibility is confined to the first fringe or two, and a scan that extends further, with enough dynamic range, reveals the layer.

## Limits in a real film

The chosen thickness is plausible for a coherent film, though the margin is uncertain. Before the cap is grown, a dislocation threading the layer can glide and leave a misfit segment at the lower interface when the misfit force on it exceeds the line tension of that segment. With shear modulus \(\mu\), Poisson ratio \(\nu\), misfit \(f\) and Burgers length \(b\), the force is \(2\mu(1+\nu)|f|\,bh\cos L/(1-\nu)\), and an isotropic estimate of the tension is \(\mu b^2(1-\nu\cos^2A)[\ln(h/b)+1]/[4\pi(1-\nu)]\). Here \(A\) is the angle of the Burgers vector to the line of the misfit segment and \(L\) its angle to the in-plane normal of that line, both 60°. With \(b=a_s/\sqrt2\) and the isotropic value \(\nu=0.41\) that matches \(C_{12}/C_{11}\), equality gives \(h=7.0\) nm, above the layer's 5.4 nm. CdTe is far from isotropic, however: with cubic elasticity and a rough \(C_{44}/C_{11}=0.38\), the same balance of force and tension gives about 13 nm. The layer is thinner than both estimates, but their spread shows how rough they are. If the layer relaxes, the cap loses its registry and the result fails.

Real interfaces have steps, and real compositions drift. One extra cell changes \(\varphi\) by 0.37 rad, which by itself would give a swing of \(8\sin(0.185)=1.5\). A change of 0.01 in zinc fraction changes \(\varphi\) by 0.32 rad and would give 1.3. Both exceed the ideal residue, 0.28 on the high-angle side and about 0.5 on the other, so near-invisibility needs tight control. The rounded material constants matter just as much. With lattice constants of 0.6481 and 0.6103 nm and \(C_{12}/C_{11}=0.66\), one turn needs 18.5 cells, and the 17-cell layer would swing by about 2.4 on the high-angle side. The 17 cells of the example therefore illustrate the effect; for a real film the number must be found from accurate constants. If regions of 16, 17 and 18 cells occur equally and scatter coherently together, the phase factor must be averaged, provided the regions are wide compared with the cap thickness; above narrower regions the cap displacement evens out elastically. The mean differs from one by only 0.053, because opposite errors largely cancel.

Single scattering fails close to the peak. The reflection amplitude per cell is at most about \(g=4.3\times10^{-4}\), since atomic numbers overstate the scattering, and the perfect crystal's amplitude is about \(g/|qd|\). At half a fringe, \(|qd|=\pi/600\) and this is 0.08, which is small; it reaches order one when \(|qd|\) approaches \(g\). A calculation with multiple scattering, refraction and a rough attenuation length of 8 µm was compared with (1) from half a fringe to three fringes on both sides, after centring both curves on the refracted peak. The largest change in \(J\) was 9.3% of its maximum for 8 cells and 3.2% for 17. The contrast between the two layers survives these corrections. The numerical output lists the inputs and the main results of the example.

## Values computed for the example and the checks

```
CdTe lattice constant (rough): 0.65 nm
ZnTe lattice constant (rough): 0.61 nm
Zn fraction: 0.20
C12/C11 (rough): 0.70
wavelength (rough): 0.154 nm
attenuation length (rough): 8.0 um
cell height d: 0.3250 nm
cap: 600 cells, 195.0 nm
misfit: -1.231 %
strain eps, formula: -2.954 %
strain eps, energy minimum: -2.954 %
cells for one turn in 004: 16.93
N=8: layer thickness 2.523 nm
N=8: cap displacement -0.0768 nm
N=8: 004 phase jump -0.4726 turns
N=17: layer thickness 5.362 nm
N=17: cap displacement -0.1632 nm
N=17: 004 phase jump -1.0043 turns
N=17: 002 phase jump -0.5022 turns
Bragg angle 004: 28.28 deg
cap fringe period 004: 92.5 arcsec
relative intensity J over first fringe (perfect crystal = 1):
  004, N=8: min 1.013, max 9.092
  004, N=17: min 0.947, max 1.226
  002, N=17: min 1.003, max 9.630
swing 004, N=8: 8.079
thin-layer law 8|s|, N=8: 7.970
swing 004, N=17: 0.278
swing ratio N=8 to N=17: 29.0
q*t at one fringe, N=17: 0.173
far hump offset, N=17: 3393 arcsec
far hump mean J, N=17: 40.2
atomic sum vs formula, max error/max J: 9.4e-06
fringe-law error ratio, cap doubled: 2.001
gap-law error ratio, q halved: 4.006
reflection amplitude per cell: 4.34e-04
N=8: dynamical+absorption shift/max J: 9.3 %
N=17: dynamical+absorption shift/max J: 3.2 %
phase change per one-cell step: 0.371 rad
|1-mean phasor|, N=16,17,18 equally: 0.053
phase change for 0.01 in Zn fraction: 0.316 rad
critical thickness estimate: 7.04 nm
```
